# Why the 2p Exciton Lies Below 2s in a Keldysh Monolayer: a program that tests the result

```python
"""Why the 2p exciton lies below 2s in a Keldysh monolayer.

Result under test: for V(q) = -2 pi k/[q (1 + rho q)] the gap E(2s) - E(2p)
is positive, and equals <R2p| g' |chi> / <R2p|chi>, where
  g   = -R1s'/R1s          logarithmic slope of the 1s radial function,
  chi = -(R2s' + g R2s)    nodeless partner of the 2s function.
The cause is an effective charge Z(r) = r^2 V'(r)/k that grows with r.
Model units: length a = hbar^2/(mu k), energy k/a, k = e^2/(4 pi eps0 kappa).
Radial functions obey integral R^2 r dr = 1; rho is the screening length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import struve, y0, y1

NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def keldysh(r, rho):
    """Real-space potential; asymptotic series where the difference cancels."""
    x = np.asarray(r, dtype=float) / rho
    near = np.minimum(x, 100.0)
    far = np.maximum(x, 100.0)
    close = np.pi / 2 * (struve(0, near) - y0(near))
    distant = (1 - 1 / far**2 + 9 / far**4 - 225 / far**6) / far
    return -np.where(x < 100.0, close, distant) / rho


def keldysh_force(r, rho):
    """dV/dr from the derivatives of the Struve and Neumann functions."""
    x = np.asarray(r, dtype=float) / rho
    return np.pi / (2 * rho**2) * (struve(1, x) - y1(x) - 2 / np.pi)


def radial_states(potential, m, r_max=60.0, n_basis=80):
    """Lowest three states in an orthonormal polynomial basis on [0, r_max]."""
    sigma = (1 + NODES) / 2
    r = r_max * sigma**2
    measure = r * r_max * sigma * WEIGHTS          # r dr
    x = 2 * r / r_max - 1
    envelope = (1 - x) * r**m
    d_envelope = -2 / r_max * r**m
    if m > 0:
        d_envelope = d_envelope + (1 - x) * m * r**(m - 1)
    weight = envelope**2 * measure
    p = np.ones_like(r) / np.sqrt(weight.sum())
    dp, p_old, dp_old, b = 0 * r, 0 * r, 0 * r, 0.0
    polys, slopes = [p], [dp]
    for _ in range(n_basis - 1):
        shift = np.sum(weight * x * p**2)
        q = (x - shift) * p - b * p_old
        dq = 2 / r_max * p + (x - shift) * dp - b * dp_old
        b = np.sqrt(np.sum(weight * q**2))
        p_old, dp_old, p, dp = p, dp, q / b, dq / b
        polys.append(p)
        slopes.append(dp)
    polys, slopes = np.array(polys), np.array(slopes)
    basis = envelope * polys
    d_basis = d_envelope * polys + envelope * slopes
    ham = 0.5 * (d_basis * measure) @ d_basis.T
    ham += (basis * measure * (m**2 / (2 * r**2) + potential(r))) @ basis.T
    energy, vec = eigh((ham + ham.T) / 2)
    vec = vec[:, :3]
    func, d_func = vec.T @ basis, vec.T @ d_basis
    sign = np.sign(func[:, :1])
    return energy[:3], sign * func, sign * d_func, r, measure


def level_gap(potential, r_max=60.0):
    """E(2s) - E(2p)."""
    return (radial_states(potential, 0, r_max)[0][1]
            - radial_states(potential, 1, r_max)[0][0])


def gaussian_levels(rho, m):
    """Levels from Gaussians r^m exp(-alpha r^2), using only V(q)."""
    alpha = np.geomspace(0.004, 2000.0, 20)
    p = alpha[:, None] + alpha[None, :]
    product = alpha[:, None] * alpha[None, :]
    overlap = np.pi / p**(m + 1)
    kinetic = overlap * 2 * product * (m + 1) / p
    step = 0.05
    u = np.exp(np.arange(-36.0, 2.0, step))
    kernel = (1 - m * u**2) * np.exp(-u**2) * u * step
    root = np.sqrt(p)
    integral = np.sum(kernel / (1 + 2 * rho * root[..., None] * u), axis=-1)
    ham = kinetic - overlap * 2 * root * integral
    norm = np.sqrt(np.diag(overlap))
    scale = norm[:, None] * norm[None, :]
    return eigh(ham / scale, overlap / scale, eigvals_only=True)


# ---- potential: average of softened Coulomb terms, rising effective charge
for x in (0.05, 0.7, 4.0, 30.0):
    average = quad(lambda s: np.exp(-s) / np.hypot(x, s), 0, 50,
                   points=[x, 5 * x] if 5 * x < 50 else None, limit=300)[0]
    charge = quad(lambda s: np.exp(-s) * x**3 / np.hypot(x, s)**3, 0, 50,
                  points=[x, 5 * x] if 5 * x < 50 else None, limit=300)[0]
    assert abs(-keldysh(x, 1.0) / average - 1) < 1e-7
    h = 1e-4 * x
    slope = (keldysh(x + h, 1.0) - keldysh(x - h, 1.0)) / (2 * h)
    assert abs(x**2 * slope / charge - 1) < 1e-5
    assert abs(x**2 * keldysh_force(x, 1.0) / charge - 1) < 1e-7
x_grid = np.geomspace(1e-3, 50, 200)
assert np.all(np.diff(x_grid**2 * keldysh_force(x_grid, 1.0)) > 0)

# ---- Coulomb reference and controls on the cause
e_s, f_s, _, _, _ = radial_states(lambda r: -1 / r, 0)
e_p = radial_states(lambda r: -1 / r, 1)[0]
assert np.allclose([e_s[0], e_s[1], e_p[0]], [-2, -2 / 9, -2 / 9], atol=1e-7)
assert abs(f_s[1][0]**2 / (16 / 27) - 1) < 1e-3
gap_uniform = level_gap(lambda r: -0.5 / r)
gap_core = level_gap(lambda r: -1 / np.maximum(r, 0.5))
gap_yukawa = level_gap(lambda r: -np.exp(-r / 10) / r)
assert abs(gap_uniform) < 1e-7
assert gap_core > 1e-3
assert gap_yukawa < -1e-4

# ---- weak screening: contact repulsion felt by the s state only
weak_ratio = [level_gap(lambda r, w=w: keldysh(r, w)) / (16 * w / 27)
              for w in (1e-3, 1e-4)]
assert abs(weak_ratio[0] - 1) < 0.1
assert abs(weak_ratio[1] - 1) < 0.015
assert abs(weak_ratio[1] - 1) < 0.3 * abs(weak_ratio[0] - 1)

# ---- worked example: round parameters
mass_ratio, r0_nm, kappa = 0.20, 4.5, 4.5
thickness_nm, band_gap_ev, temperature = 0.65, 2.0, 300.0
k_vacuum = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
hbar2_mu = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18


def scales(kap):
    """Length a (nm), energy k/a (meV), rho in units of a."""
    length = hbar2_mu * kap / k_vacuum
    return length, 1e3 * k_vacuum / kap / length, r0_nm / kap / length


a_nm, unit_mev, rho = scales(kappa)


def pot(r):
    return keldysh(r, rho)


e_s, f_s, d_s, r, measure = radial_states(pot, 0)
e_p, f_p, d_p, _, _ = radial_states(pot, 1)
e1, e2s, e2p = e_s[0], e_s[1], e_p[0]
r2s, r2p = f_s[1], f_p[0]
gap = e2s - e2p
gauss_s, gauss_p = gaussian_levels(rho, 0), gaussian_levels(rho, 1)
solver_difference = max(abs(gauss_s[0] - e1), abs(gauss_s[1] - e2s),
                        abs(gauss_p[0] - e2p))
assert solver_difference < 5e-5
assert gap > 0

# ---- logarithmic slope of 1s: outward and inward integration


def slope_equation(radius, g):
    return g**2 - g / radius + 2 * (e1 - float(pot(radius)))


def slope_start(radius):
    return radius * (e1 - pot(radius) + 1 / (2 * rho))


r_start, r_match, r_end = 1e-4, 2.0, 60.0
options = dict(method="DOP853", rtol=1e-10, atol=1e-12,
               dense_output=True, max_step=0.5)
outward = solve_ivp(slope_equation, (r_start, r_match),
                    [float(slope_start(r_start))], **options)
g_end = 0.5 / r_end + np.sqrt(0.25 / r_end**2 + 2 * (float(pot(r_end)) - e1))
inward = solve_ivp(slope_equation, (r_end, r_match), [g_end], **options)
assert outward.success and inward.success
assert abs(outward.y[0, -1] - inward.y[0, -1]) < 1e-5
g = np.empty_like(r)
low, mid = r < r_start, (r >= r_start) & (r < r_match)
high = r >= r_match
g[low] = slope_start(r[low])
g[mid] = outward.sol(r[mid])[0]
g[high] = inward.sol(r[high])[0]
g_prime = g**2 - g / r + 2 * (e1 - pot(r))
assert np.all(g_prime[r < 50] > 0)

# ---- exact gap identity and its two-sided bound
chi = -(d_s[1] + g * r2s)
inside = (r > 0.1) & (r < 30)
assert np.all(chi[inside] > -1e-6 * chi.max())
density = r2p * g_prime * chi * measure
gap_identity = density.sum() / np.sum(r2p * chi * measure)
lower = np.sum(chi**2 * g_prime * measure) / np.sum(chi**2 * measure)
upper = np.sum(r2p**2 * g_prime * measure)
assert abs(gap_identity / gap - 1) < 2e-4
assert lower < gap < upper
cumulative = np.cumsum(density) / density.sum()
half_radius = np.interp(0.5, cumulative, r)
share_inside = np.interp(rho, r, cumulative)
inside_2s = np.interp(rho, r, np.cumsum(r2s**2 * measure))
inside_2p = np.interp(rho, r, np.cumsum(r2p**2 * measure))
assert inside_2s > inside_2p
mean_2s = np.sum(r2s**2 * r * measure)
mean_2p = np.sum(r2p**2 * r * measure)

# ---- finite thickness: both charges in the middle of a dielectric film
ratio = r0_nm / thickness_nm
eps_film = ratio + np.sqrt(ratio**2 + kappa**2)
beta = (eps_film - kappa) / (eps_film + kappa)
d_film = thickness_nm / a_nm
q_small = 1e-4
image = beta * np.exp(-q_small * d_film)
response = kappa / eps_film * (1 + image) / (1 - image)
assert abs((1 - response) / q_small / rho - 1) < 1e-3


def film(radius):
    n = np.arange(1, 80)[:, None]
    images = np.sum(beta**n / np.sqrt(radius**2 + (n * d_film)**2), axis=0)
    return -kappa / eps_film * (1 / radius + 2 * images)


gap_film = level_gap(film)
assert gap_film > 0

# ---- massive-Dirac bands: pair form factor and dispersion, then shifts
delta = 1e3 * band_gap_ev / unit_mev
curvature = 1 / (2 * delta)


def dirac(kx, ky):
    """Upper energy, conduction and valence spinors in smooth gauges."""
    off = np.sqrt(delta / 4) * (kx - 1j * ky)
    val, vec = np.linalg.eigh(np.array([[delta / 2, off],
                                        [np.conj(off), -delta / 2]]))
    cond, vale = vec[:, 1], vec[:, 0]
    cond = cond * np.conj(cond[0]) / abs(cond[0])
    vale = vale * np.conj(vale[1]) / abs(vale[1])
    return val[1], cond, vale


k_a, k_b = np.array([0.10, 0.02]), np.array([-0.03, 0.12])
_, cond_a, val_a = dirac(*k_a)
_, cond_b, val_b = dirac(*k_b)
factor = np.vdot(cond_b, cond_a) * np.vdot(val_a, val_b)
cross = k_a[0] * k_b[1] - k_a[1] * k_b[0]
q_squared = np.sum((k_a - k_b)**2)
assert abs((1 - factor.real) / (curvature * q_squared / 2) - 1) < 0.01
assert abs(abs(factor.imag) / (curvature * abs(cross)) - 1) < 0.01
k_test = 0.3
quartic = delta + k_test**2 / 2 - 2 * dirac(k_test, 0.0)[0]
assert abs(quartic / (k_test**4 / (8 * delta)) - 1) < 0.03

force = keldysh_force(r, rho)
berry = curvature * np.sum(r2p**2 * force / r * measure)


def darwin(func, d_func):
    return -curvature / 2 * np.sum(2 * func * d_func * force * measure)


def nonparabolic(energy, func):
    return -np.sum((energy - pot(r))**2 * func**2 * measure) / (2 * delta)


darwin_gap = darwin(r2s, d_s[1]) - darwin(r2p, d_p[0])
nonpar_gap = nonparabolic(e2s, r2s) - nonparabolic(e2p, r2p)
gap_mean = gap + darwin_gap + nonpar_gap

# ---- fields and temperature (1 V/nm = 10 MV/cm)
# The sign of dipole, and so of mixing_field, is an arbitrary relative phase.
# ionization_field is only 2s binding energy over e times mean radius; the
# barrier top already falls to the 2s energy near 0.011 MV/cm.
dipole = np.sum(r2s * r2p * r * measure) / np.sqrt(2) * a_nm
mixing_field = 10 * gap * unit_mev * 1e-3 / (2 * dipole)
ionization_field = 10 * (-e2s) * unit_mev * 1e-3 / (mean_2s * a_nm)
thermal = 1e3 * const.k * temperature / const.e

print(f"reduced mass: {mass_ratio:.2f} m0")
print(f"vacuum screening length r0: {r0_nm:.2f} nm; kappa: {kappa:.2f}")
print(f"rho0 = r0/kappa: {rho * a_nm:.3f} nm")
print(f"exciton length a: {a_nm:.3f} nm; rho0/a: {rho:.3f}")
print(f"energy unit k/a: {unit_mev:.1f} meV")
for x in (0.1, 0.5, 1.0, 2.0, 5.0):
    print(f"Z at r = {x:.1f} rho0: {x**2 * keldysh_force(x, 1.0):.3f}")
print(f"E(1s): {e1 * unit_mev:.2f} meV")
print(f"E(2p): {e2p * unit_mev:.2f} meV")
print(f"E(2s): {e2s * unit_mev:.2f} meV")
print(f"gap E(2s)-E(2p), solver: {gap * unit_mev:.3f} meV")
print(f"gap from exact identity: {gap_identity * unit_mev:.3f} meV")
print(f"lower bound on gap: {lower * unit_mev:.2f} meV")
print(f"upper bound on gap: {upper * unit_mev:.2f} meV")
print(f"largest solver difference: {solver_difference * unit_mev:.1e} meV")
print(f"half of gap arises within: {half_radius * a_nm:.2f} nm")
print(f"share of gap from r < rho0: {100 * share_inside:.1f} %")
print(f"probability r < rho0, 2s: {100 * inside_2s:.2f} %")
print(f"probability r < rho0, 2p: {100 * inside_2p:.2f} %")
print(f"mean radius 2s: {mean_2s * a_nm:.2f} nm")
print(f"mean radius 2p: {mean_2p * a_nm:.2f} nm")
print(f"weak-limit ratio, rho0/a = 1e-3: {weak_ratio[0]:.4f}")
print(f"weak-limit ratio, rho0/a = 1e-4: {weak_ratio[1]:.4f}")
print(f"control gap, Coulomb halved: {abs(gap_uniform):.1e} k/a (size)")
print(f"control gap, flat core r < 0.5 a: {gap_core:.4f} k/a")
print(f"control gap, Yukawa range 10 a: {gap_yukawa:.4f} k/a")
for kap in (1.0, 2.5, 4.5):
    length, unit, rho_k = scales(kap)
    box = 60 + 4 * rho_k
    s_lev = radial_states(lambda x, w=rho_k: keldysh(x, w), 0, box)[0]
    p_lev = radial_states(lambda x, w=rho_k: keldysh(x, w), 1, box)[0]
    assert s_lev[1] > p_lev[0]
    print(f"kappa {kap:.1f}: rho0/a {rho_k:.2f}, E(1s) {s_lev[0]*unit:.1f}, "
          f"E(2p) {p_lev[0]*unit:.1f}, E(2s) {s_lev[1]*unit:.1f}, "
          f"gap {(s_lev[1]-p_lev[0])*unit:.1f} meV")
print(f"film: thickness {thickness_nm:.2f} nm, epsilon {eps_film:.1f}")
print(f"gap in film, both charges at mid-plane: {gap_film * unit_mev:.2f} meV")
print(f"band gap for Dirac estimates: {band_gap_ev:.1f} eV")
print(f"Berry shift of 2p, plus or minus: {berry * unit_mev:.2f} meV")
print(f"Darwin change of gap: {darwin_gap * unit_mev:+.2f} meV")
print(f"nonparabolic change of gap: {nonpar_gap * unit_mev:+.2f} meV")
print(f"2s minus mean 2p, first order: {gap_mean * unit_mev:.2f} meV")
print(f"2s minus upper 2p, first order: {(gap_mean - berry)*unit_mev:.2f} meV")
print(f"2s-2p dipole length (sign arbitrary): {dipole:.2f} nm")
print(f"2s-2p mixing field (sign arbitrary): {mixing_field:.4f} MV/cm")
print(f"2s binding energy/(e * mean radius): {ionization_field:.3f} MV/cm")
print(f"thermal energy at {temperature:.0f} K: {thermal:.1f} meV")
print("success")
```

Running it gives:

```
reduced mass: 0.20 m0
vacuum screening length r0: 4.50 nm; kappa: 4.50
rho0 = r0/kappa: 1.000 nm
exciton length a: 1.191 nm; rho0/a: 0.840
energy unit k/a: 268.8 meV
Z at r = 0.1 rho0: 0.091
Z at r = 0.5 rho0: 0.348
Z at r = 1.0 rho0: 0.539
Z at r = 2.0 rho0: 0.736
Z at r = 5.0 rho0: 0.916
E(1s): -161.45 meV
E(2p): -48.35 meV
E(2s): -37.39 meV
gap E(2s)-E(2p), solver: 10.956 meV
gap from exact identity: 10.956 meV
lower bound on gap: 9.12 meV
upper bound on gap: 12.99 meV
largest solver difference: 4.9e-06 meV
half of gap arises within: 2.69 nm
share of gap from r < rho0: 7.1 %
probability r < rho0, 2s: 3.54 %
probability r < rho0, 2p: 1.21 %
mean radius 2s: 6.43 nm
mean radius 2p: 4.36 nm
weak-limit ratio, rho0/a = 1e-3: 0.9698
weak-limit ratio, rho0/a = 1e-4: 0.9959
control gap, Coulomb halved: 3.4e-14 k/a (size)
control gap, flat core r < 0.5 a: 0.0594 k/a
control gap, Yukawa range 10 a: -0.0020 k/a
kappa 1.0: rho0/a 17.01, E(1s) -492.5, E(2p) -275.1, E(2s) -224.0, gap 51.0 meV
kappa 2.5: rho0/a 2.72, E(1s) -271.4, E(2p) -110.3, E(2s) -85.0, gap 25.3 meV
kappa 4.5: rho0/a 0.84, E(1s) -161.4, E(2p) -48.3, E(2s) -37.4, gap 11.0 meV
film: thickness 0.65 nm, epsilon 15.2
gap in film, both charges at mid-plane: 9.30 meV
band gap for Dirac estimates: 2.0 eV
Berry shift of 2p, plus or minus: 1.52 meV
Darwin change of gap: +1.63 meV
nonparabolic change of gap: -0.57 meV
2s minus mean 2p, first order: 12.02 meV
2s minus upper 2p, first order: 10.50 meV
2s-2p dipole length (sign arbitrary): -3.26 nm
2s-2p mixing field (sign arbitrary): -0.0168 MV/cm
2s binding energy/(e * mean radius): 0.058 MV/cm
thermal energy at 300 K: 25.9 meV
success
```
